# Equal Light Doses, Unequal Threshold Shifts: Photohole Trapping with Thermal Release

A calculation of how far the threshold of an oxide thin-film transistor drifts under light must settle what it keeps as its variable. If the trapped charge depended on the light dose alone, a long dim exposure could be replaced by a short bright one of equal dose, and a stress test of 3000 s could be done in 300 s. For the device worked out below, that replacement predicts a shift of −0.854 V where the model gives −0.381 V. If capture is proportional to intensity, the dose suffices when both exposures are short compared with the time in which trapped holes escape. Otherwise the duration must be kept as well.

The statement to be shown is this. Two constant exposures deliver the same dose and start with empty traps. Holes are captured at a rate proportional to intensity and released thermally at a rate proportional to their number. Temperature and gate bias are the same in both. If each device is read when its own light goes off, the dimmer, longer exposure has left less trapped charge. The readout rule is part of the statement: with another rule the order can reverse.

## The model and the threshold shift

Let $N$ be the number of trapped holes per area, $I$ the light power per area, $t$ the duration and $D=It$ the dose. Let $g$ be the number of holes trapped per unit of light energy, and $\tau$ the mean time a hole stays trapped. While the light is on,

$$\frac{dN}{dt'}=gI-\frac{N}{\tau},\qquad N(0)=0, \tag{1}$$

where $t'$ is the running time, from 0 to $t$. Without release the final charge would be $N_D=gD$, whatever the intensity.

The charge shifts the threshold through Poisson's equation. Let $u$ run through the gate insulator from the channel ($u=0$) to the gate ($u=d$), and let $\rho(u)$ be the trapped charge density. At threshold the channel must be in the same state as before trapping, so the extra potential $\phi$ and its slope both vanish at $u=0$. With permittivity $\epsilon_i$, $\phi''=-\rho/\epsilon_i$. Integrating twice and exchanging the order of integration gives the extra gate voltage:

$$\Delta V_T=\phi(d)=-\frac{1}{\epsilon_i}\int_0^d du\int_0^u\rho(v)\,dv=-\frac{1}{\epsilon_i}\int_0^d (d-v)\rho(v)\,dv .$$

The factor $d-v$ appears because a charge at $v$ contributes for every $u$ between $v$ and $d$. For total charge $qN$ at mean depth $\bar z$, this is $-qN(d-\bar z)/\epsilon_i$. For holes at the channel interface, $\bar z=0$ and

$$\Delta V_T=-\frac{qN}{C_i},\qquad C_i=\frac{\epsilon_i}{d}. \tag{2}$$

Trapped holes make the threshold more negative. A "smaller shift" below means a smaller magnitude.

## First derivation: solve, then compare

Multiply (1) by $e^{t'/\tau}$. The terms in $N$ combine into one derivative:

$$\frac{d}{dt'}\left(Ne^{t'/\tau}\right)=gI\,e^{t'/\tau}.$$

Integrating from 0 to $t$ gives $N(t)e^{t/\tau}=gI\tau(e^{t/\tau}-1)$, hence

$$N(t)=gI\tau\left(1-e^{-t/\tau}\right).$$

At fixed intensity this grows with time. The comparison, however, is at fixed dose, so $I=D/t$ must be inserted before anything is varied. With $x=t/\tau$,

$$\frac{N}{N_D}=f(x)=\frac{1-e^{-x}}{x}=\int_0^1 e^{-xu}\,du. \tag{3}$$

Here $u$ is the fraction of the exposure still to come when a hole is captured. That hole then waits a time $ut$ and survives with probability $e^{-xu}$. At constant intensity the captures are spread evenly over $u$, so $f$ is the mean survival probability. Stretching the exposure lengthens every wait in proportion. Differentiating under the integral,

$$f'(x)=-\int_0^1 u\,e^{-xu}\,du<0,$$

since the integrand is positive for $u>0$. This proves the statement.

If both devices start with the same charge $N_0$ instead of empty traps, the term $N_0e^{-x}$ is added. It also falls with $x$, so the order stands.

**Short exposures.** Expanding the exponential in (3) gives $f=1-x/2+x^2/6-\dots$. The average hole has waited half the exposure, which explains the factor $1/2$. Since $e^{-xu}\ge 1-xu$, we also have $f\ge 1-x/2$ for every $x$. With $f\le1$ for the bright exposure, the dim charge falls short of the bright one by at most the fraction $x_{\rm dim}/2$. Within this model, dose alone, with the shortfall measured against the bright charge, is therefore good to 5 % if the longer exposure lasts no more than $0.1\,\tau$.

**Long exposures.** For $x\gg1$, $f\approx1/x$ and $N\approx gI\tau$. Capture and release are in balance, and the charge follows the intensity instead of the dose.

## The numbers

Take a transistor with a TiO2 channel on 100 nm of SiO2, held at −20 V on the gate and 333.15 K (60 °C). The light has a wavelength of 340 nm, so its photon energy of 3.65 eV exceeds the gap of the film, roughly 3.3 eV, and creates holes. The release barrier is 1.00 eV and the attempt rate $10^{12}$ s⁻¹. With $k_BT=0.0287087$ eV,

$$\tau=\frac{e^{1.00/0.0287087}}{10^{12}\ \text{s}^{-1}}\approx1342\ \text{s}.$$

A dose of 30 mJ/cm2 contains $5.135\times10^{16}$ photons/cm2. A trapping yield of $4\times10^{-6}$ holes per photon is chosen to put the shift near one volt:

$$N_D=(4\times10^{-6})(5.135\times10^{16})=2.054\times10^{11}\ \text{cm}^{-2}.$$

With $C_i=34.53$ nF/cm2, equation (2) gives −0.953 V in the absence of release.

The bright exposure is 100 µW/cm2 for 300 s, so $x=300/1342=0.2236$ and $f=0.8961$. The dim one is 10 µW/cm2 for 3000 s, so $x=2.236$ and $f=0.3994$. The shifts are

$$0.8961\times(-0.953)=-0.854\ \text{V},\qquad 0.3994\times(-0.953)=-0.381\ \text{V}.$$

The dim exposure leaves 0.446 of the bright one's charge. The same dose given in 30 s leaves −0.942 V, close to the release-free value. Given in 30,000 s it leaves −0.043 V, which is the balance regime.

Temperature enters through $\tau$. At 300 K, with the same barrier, $\tau=6.30\times10^4$ s and the dim shift is 2.1 % below the bright one. The leading estimate $(x_{\rm dim}-x_{\rm bright})/2=2700/(2\times6.30\times10^4)$ also gives 2.1 %. Two exposures that look equivalent at room temperature can thus differ by more than a factor of two at 60 °C.

## Second derivation: compare without solving

The order can be obtained without a solution for $N$, and for a wider class of laws. Let

$$\frac{dN}{dt'}=I\,G(N)-R(N), \tag{4}$$

with $G$ and $R$ continuously differentiable, $G(0)>0$, $R(0)=0$ and $R(N)>0$ for $N>0$. Equation (1) is the case $G=g$, $R=N/\tau$. Use as the running variable the dose delivered so far, $\delta=It'$. Dividing (4) by $d\delta/dt'=I$,

$$\frac{dN}{d\delta}=G(N)-\frac{R(N)}{I}.$$

Both exposures now run over the same interval, from 0 to $D$. Intensity remains only in the release term: dim light allows more time for release per unit of dose.

Label the exposures $b$ and $d$, with $I_b>I_d$, and let $z=N_b-N_d$. Subtract the two equations, then add and subtract $R(N_d)/I_b$:

$$\frac{dz}{d\delta}=G(N_b)-G(N_d)-\frac{R(N_b)-R(N_d)}{I_b}+r(\delta),$$

$$r(\delta)=R(N_d)\left(\frac1{I_d}-\frac1{I_b}\right).$$

The terms before $r$ vanish when $N_b=N_d$, so they can be written as $a(\delta)z$. Here $a$ is their quotient by $z$, or $G'(N_b)-R'(N_b)/I_b$ where $z=0$. It is continuous because $G$ and $R$ are smooth, provided the charges stay finite up to dose $D$. With $A(\delta)=\int_0^\delta a\,d\delta'$, multiplying $z'=az+r$ by $e^{-A}$ gives $(ze^{-A})'=re^{-A}$. Since $z(0)=0$,

$$z(D)=\int_0^D e^{A(D)-A(\delta)}\,r(\delta)\,d\delta. \tag{5}$$

Because $G(0)>0$, $N_d$ is positive as soon as light has been absorbed. Then $r>0$, the exponential is positive, and $z(D)>0$. The bright exposure leaves more charge.

For the original model, (5) must reproduce the first result in full. There $a=-1/(I_b\tau)$ and $N_d=gI_d\tau(1-e^{-\delta/(I_d\tau)})$. Put $v=\delta/D$, $x_b=D/(I_b\tau)$ and $x_d=D/(I_d\tau)$, so that $I_d/I_b=x_b/x_d$. Then

$$\frac{z(D)}{N_D}=\left(1-\frac{x_b}{x_d}\right)\int_0^1e^{-x_b(1-v)}\left(1-e^{-x_dv}\right)dv.$$

The integral of the first term is $(1-e^{-x_b})/x_b$, and that of the second is $(e^{-x_b}-e^{-x_d})/(x_d-x_b)$. Multiplying by the prefactor $(x_d-x_b)/x_d$,

$$\frac{z(D)}{N_D}=\frac{1-e^{-x_b}}{x_b}-\frac{1-e^{-x_b}}{x_d}-\frac{e^{-x_b}-e^{-x_d}}{x_d}.$$

The last two terms add to $-(1-e^{-x_d})/x_d$, so the difference is $f(x_b)-f(x_d)$, in agreement with (3).

## What each derivation assumes

The first derivation uses linearity in $N$. In return it gives the size of the effect, and it extends to many kinds of trap at once. If holes are captured into independent classes with different release times, in proportions that do not depend on intensity, the total is a weighted sum of functions like (3). Each falls with duration, so the sum does too. The second derivation does not cover this case as it stands, because one number $N$ no longer fixes the release rate.

The second derivation allows nonlinear laws but gives the order alone. It includes a finite trap density $N_t$, for which $G=g(1-N/N_t)$. Writing $n=N/N_D$, $s=N_D/N_t$ and measuring time in units of $\tau$, the rate equation is $\dot n=1/x-(1+s/x)n$. Its solution at time $x$ is

$$n=\frac{1-e^{-(x+s)}}{x+s},$$

which is $f(x+s)$ and again falls with $x$.

Both derivations take capture to be strictly proportional to intensity at given $N$. With the linear release of model (1), a steeper rise with intensity would strengthen the order, but a slower one can reverse it. Suppose it goes as $I^\gamma$ with $0<\gamma<1$, as it can when the free holes are lost by recombination in pairs. At fixed dose $I\propto1/x$, so the final charge varies as $x^{-\gamma}(1-e^{-x})$. Its logarithmic derivative is

$$-\frac{\gamma}{x}+\frac{1}{e^x-1},$$

which is positive while $\gamma(e^x-1)<x$. Since $(e^x-1)/x$ rises steadily from 1, there is one turning point. Up to it, a dimmer exposure leaves more charge, because dim light is used more efficiently and release has not yet caught up. For $\gamma=1/2$ the turning point is $x=1.256$, or 1686 s here. The 3000 s exposure lies beyond it, yet still leaves 1.41 times the charge of the 300 s one. The order is reversed.

Release must not depend too strongly on light either. If $R$ depends on $I$, the source term in (5) becomes $R(N_d,I_d)/I_d-R(N_d,I_b)/I_b$, which is positive if $R/I$ falls with intensity. Suppose instead that release is $kN$ with $k\propto I^2$. Then (3) holds with $x$ replaced by $kt\propto I^2(D/I)=ID$. Brighter light gives the larger exponent and leaves less charge.

Finally, both derivations read each device at the end of its own exposure. An equal dark delay afterwards multiplies both charges of model (1) by the same factor and keeps the order. A common clock time does not. Let both exposures start together and be read when the dim one ends, at $x_d$. The bright device has then spent $x_d-x_b$ in the dark:

$$\frac{N_b}{N_D}=\frac{1-e^{-x_b}}{x_b}e^{-(x_d-x_b)}=e^{-x_d}\int_0^1e^{x_bv}\,dv.$$

This increases with $x_b$ and reaches the dim value at $x_b=x_d$. For $x_b<x_d$ the bright device therefore holds less charge. In the example it reads −0.114 V against −0.381 V. It passes the dim device's final value after a dark wait of $\tau\ln(0.8961/0.3994)\approx1084$ s, so a delay in reading the bright device alone can hide or reverse the effect.

## The model beside a real device

Oxide transistors with n-type channels can show a negative threshold shift under negative gate bias and light. Hole trapping near the gate insulator is one proposed cause, and ionization of oxygen vacancies is another. The model describes the first alone. The bias, temperature and insulator are assumed round values. The trapping yield was chosen for convenience, and the barrier and attempt rate are rough, so the computed shifts are not predictions for a particular device.

In a disordered film the release barrier can vary from trap to trap, whereas the model uses a single one. A Gaussian spread with a standard deviation of 50 meV, itself an assumed value, changes the shifts to −0.760 V and −0.416 V. Their ratio moves from 0.45 to 0.55. Among the neglected effects sized here within linear capture, this moves the ratio most in the direction of equal shifts.

A trap density of $5\times10^{12}$ cm⁻², together with capture that weakens in proportion to the shift divided by the gate bias, gives −0.819 V and −0.370 V. The field of the trapped charge, acting over 1 nm, changes the barrier by at most 9.5 meV. If it lowers the barrier, the shifts are −0.833 V and −0.350 V; if it raises it, −0.871 V and −0.415 V. Placing the charge 1 nm inside the insulator cuts both shifts by 1 %.

The remaining effects are small for these rough parameters. If all the bright light became heat in an air-cooled device, it would warm by 0.10 K and release would speed up by about 1 %, far too little to upset the condition on $R/I$. Recombination in pairs is 0.14 % of the one-body rate, which supports linear capture if free electrons are as few as free holes and if the assumed hole lifetime of 1 µs and two-body coefficient of $10^{-10}$ cm³/s are right. For the constant $g$ of model (1), the electrons left behind by trapped holes must also leave through the contacts. If they built up in the film to $10^{15}$ cm⁻³, the share would reach 10 %. That density is only 2 % of the $5\times10^{16}$ cm⁻³ that $N_D$ would leave in a 40 nm film, where pair recombination would be about five times the one-body rate. Capture would then weaken as charge is trapped, though at given $N$ it would stay nearly proportional to intensity. The free-hole gas is far from degenerate if the assumed lifetime also holds for holes drawn to the interface. If they instead gather there until they screen the gate field, about $4\times10^{12}$ cm⁻², the gas is close to degenerate for the free-electron mass and one band, and less so for heavier holes. The insulator field is at most about 2 MV/cm, a fifth of a rough breakdown field, and the estimated field emission across the insulator is negligible. Tunnelling of a trapped hole back to the channel is not sized. Through only 1 nm of oxide it can be far faster than $\tau$ if the channel offers states at the trap energy, whereas the model assumes thermal release alone.

Before a bright test replaces a dim one, two things therefore need measuring at the temperature and bias of use: whether the initial rate of shift is proportional to intensity, and how fast the shift recovers in the dark. These tests do not show whether light changes the release rate, which dark recovery cannot reveal. If model (1) holds, with the same $\tau$ under light as in the dark, the bound $x_{\rm dim}/2$ limits the shortfall of the dim charge as a fraction of the bright one. As a fraction of the dim charge, the overestimate made by a bright test can be larger: 124 % against a bound of 112 % in the example. With the single barrier used here, a 5 % limit allows exposures up to about 134 s at 60 °C. With the 50 meV spread of barriers, an exposure of that length already leaves 12 % less than the release-free charge, so the limit would have to be shorter, about 40 s. The measured recovery then has no single time constant, and its $1/e$ time is too long a guide: it is about 2400 s after the 300 s exposure, and an exposure of a tenth of that loses about 17 %. The numerical output below lists the values used.

## Calculated quantities

```
Temperature: 333.15 K; kT: 0.02871 eV
Release barrier: 1.00 eV; attempt rate: 1e+12 1/s
Release time: 1342 s
Wavelength: 340 nm; photon: 3.647 eV
Rough TiO2 gap: 3.3 eV
Dose: 30 mJ/cm2 = 5.135e+16 photons/cm2
Trapped holes per photon: 4.0e-06
SiO2: 100 nm, relative permittivity 3.9
Insulator capacitance: 34.53 nF/cm2
Charge without release N_D: 2.054e+11 1/cm2
Shift without release: -0.953 V
Bright: 100 uW/cm2 for 300 s, x = 0.2236
Dim: 10 uW/cm2 for 3000 s, x = 2.2360
Retained fraction: bright 0.8961, dim 0.3994
Trapped: bright 1.840e+11, dim 8.204e+10 1/cm2
Shift: bright -0.854 V, dim -0.381 V
Ratio of shifts, dim/bright: 0.446
Same dose in 30 s: shift -0.942 V
Same dose in 300 s: shift -0.854 V
Same dose in 3000 s: shift -0.381 V
Same dose in 30000 s: shift -0.043 V
Both read 3000 s after common start:
  bright -0.114 V, dim -0.381 V
Dark wait for bright to reach dim end value: 1084 s
Square-root capture: peak at x = 1.2564, 1686 s
Square-root capture: charge ratio dim/bright 1.410
At 300 K: release time 6.299e+04 s
At 300 K: bright -0.9507 V, dim -0.9306 V
At 300 K: dim below bright by 2.11 %
Rough trap density: 5.0e+12 1/cm2
N_D / trap density: 4.1 %
Shift without release / gate bias: 4.8 %
Shifts with trap filling and field feedback:
  bright -0.819 V, dim -0.370 V
Charge depth: 1 nm; shift cut 1.0 %
Largest field change of barrier: 9.53 meV
  barrier lowered: -0.833 V, dim -0.350 V
  barrier raised: -0.871 V, dim -0.415 V
Barrier spread, standard deviation: 50 meV
  bright -0.760 V, dim -0.416 V
Heating by bright light, air cooled at 10 W/m2K: 0.10 K
  release rate change: 1.05 %
Film 40 nm, absorption 1e+05 1/cm (rough)
Hole lifetime 1e-06 s, two-body 1e-10 cm3/s (rough)
Free holes in bright light: 1.41e+13 1/cm3
Two-body / one-body recombination: 0.141 %
Free holes / band density of states: 4.8e-07
Gate bias: -20 V; field: 2.0 MV/cm
Field / rough SiO2 breakdown of 10 MV/cm: 0.20
Tunnelling: barrier 3.0 eV, mass 0.4 (rough)
  exponent 112; log10(leaked/N_D) -31
```
